# Leading edge of a gated electron fluid released into an empty channel

## Problem

A two-dimensional electron layer lies under a wide, uniform gate. A barrier at $x=0$ holds electrons at rest on the side $x<0$, where the gate swing above threshold is $U_0$. The channel at $x>0$ lies under the same gate with the same threshold but contains no electrons. At $t=0$ the barrier is removed at once. Both sides are taken as so long that their far ends play no part.

Let $n$ be the sheet density, $v$ the fluid velocity, $m$ the effective mass, $e>0$ the elementary charge and $C$ the gate capacitance per area. Assume that the density follows the local swing, $en=CU$, and that the electrons lose no momentum to the lattice. Neglect the pressure of the electron gas at first. Define $s_0=\sqrt{eU_0/m}$.

1. Write the equations of motion and find their Riemann invariants.
2. Show that the leading edge is at $x=2s_0t$, and find the density and velocity behind it.
3. Find the path of an electron that starts a distance $a$ behind the edge, the current at $x=0$, and the kinetic energy at the tip.
4. Decide whether the factor 2 survives when the electron gas has pressure.
5. Find the speed of the front when the channel holds a small residual density $n_1$ at rest.
6. Evaluate the result for a GaAs layer at 4.2 K with $m=0.067\,m_e$, relative permittivity 12.9, gate distance $d=30$ nm, $U_0=15$ mV, mobility $3\times10^5$ cm²/Vs, width $W=10$ µm and an empty length of 1000 nm. Estimate what the model leaves out.

## Solution

### 1. Equations and invariants

Let $\phi$ be the channel potential and $V$ the gate voltage above threshold. The local swing is $U=V-\phi$. An electron has charge $-e$, so the force on it is $+e\,\partial_x\phi=-e\,\partial_xU$, because $V$ is uniform. Electrons are pushed toward smaller $U$, that is, toward smaller density. In the empty channel $U=0$ and $\phi=V$ is constant, so no force acts there.

Conservation of electrons, with $n\propto U$, and Newton's law for a fluid element give

$$U_t+(Uv)_x=0,\qquad v_t+vv_x=-\frac em U_x ,$$

where subscripts denote derivatives. Introduce $s=\sqrt{eU/m}$, so that $U=ms^2/e$. The first equation becomes $2ss_t+2svs_x+s^2v_x=0$. Dividing by $2s$, which is allowed wherever there is fluid, gives

$$s_t+vs_x+\tfrac12sv_x=0,\qquad v_t+vv_x+2ss_x=0 .$$

For small disturbances of a resting uniform fluid these reduce to $s_t=-\tfrac12s_0v_x$ and $v_t=-2s_0s_x$, hence $v_{tt}=s_0^2v_{xx}$. Thus $s_0$ is the initial plasma-wave speed.

Multiply the first equation by $\pm2$ and add it to the second:

$$(v\pm2s)_t+v(v\pm2s)_x\pm sv_x+2ss_x=0 .$$

The last two terms equal $\pm s(v_x\pm2s_x)$. Therefore

$$\left[\partial_t+(v\pm s)\partial_x\right](v\pm2s)=0 .$$

The quantity $v+2s$ is constant along curves with $dx/dt=v+s$, and $v-2s$ is constant along curves with $dx/dt=v-s$. These are the two Riemann invariants.

### 2. The expanding fluid

Follow a plus curve backward from any point inside the fluid. Forward in time it overtakes the fluid at relative speed $s>0$. Backward in time it therefore moves deeper into the fluid, away from the edge, and it reaches $t=0$ at some $x<0$. There $v=0$ and $s=s_0$. Hence, throughout the smooth flow,

$$v+2s=2s_0 .$$

Insert $v_x=-2s_x$ into the equation for $s$:

$$s_t+(v-s)s_x=0 .$$

The equations and the initial data contain a speed but no length or time. Stretching $x$ and $t$ by the same factor changes nothing, so the solution depends on $\xi=x/t$ alone. With $s_t=-\xi s'/t$ and $s_x=s'/t$,

$$(v-s-\xi)\,s'=0 .$$

Either $s$ is constant, or $\xi=v-s=2s_0-3s$. The second choice gives

$$s=\frac{2s_0-x/t}{3},\qquad v=2s_0-2s=\frac23\left(s_0+\frac xt\right).$$

It joins the resting fluid, $s=s_0$, at $x=-s_0t$. It cannot stop at a finite $s$ and continue as a uniform layer up to the empty channel. At such an edge the fluid would exert a finite force per width, and the empty channel offers neither a counterforce nor mass to accelerate. The fan therefore extends to $s=0$:

$$\boxed{x_{\rm edge}=2s_0t}$$

At this point $v=2s_0$ as well, so the edge moves with the fluid that forms it. The density is

$$n=n_0\frac{s^2}{s_0^2}=\frac{n_0}{9}\left(2-\frac{x}{s_0t}\right)^2,\qquad -s_0t<x<2s_0t .$$

It meets the empty channel with zero slope, so the tip is very dilute.

The factor 2 can be read from the invariant. At the edge the wave speed has fallen from $s_0$ to zero, and each decrease $ds$ in wave speed has been exchanged for an increase $2\,ds$ in velocity.

### 3. Paths, current and energy

The electrons ahead of a given one stay ahead of it. For an electron that starts at $x=-a$, their number per width is $n_0a$. Put $\delta=2s_0-x/t$. Since $dx=-t\,d\delta$ at fixed time,

$$n_0a=\int_x^{2s_0t}n\,dx'=\frac{n_0t}{9s_0^2}\int_0^\delta\delta'^2d\delta'=\frac{n_0t\,\delta^3}{27s_0^2}.$$

Thus $\delta=3(as_0^2/t)^{1/3}$, and

$$x=2s_0t-3a^{1/3}(s_0t)^{2/3},\qquad v=\dot x=2s_0\left[1-\left(\frac a{s_0t}\right)^{1/3}\right].$$

This holds for $s_0t>a$. At $s_0t=a$ it gives $x=-a$ and $v=0$, as it must when the disturbance arrives. Every electron tends to the speed $2s_0$, but the cube root makes the approach slow.

A numerical chain of fluid cells, moved by the pressure differences between them without use of the invariants, tests this law. In units of $s_0t$, elements with $a=10^{-2}$, $10^{-4}$ and $10^{-6}$ reach $x=1.354$, $1.861$ and $1.970$. For $a$ between $10^{-6}$ and 1, the largest departure from the formula is 0.0001.

At $x=0$ the fan gives $s=2s_0/3$, $U=4U_0/9$ and $v=2s_0/3$, all constant in time. The electron current, taken positive in the direction of electron motion, is

$$I=eW\,\frac{4n_0}{9}\,\frac{2s_0}{3}=\frac8{27}\,eWn_0s_0 .$$

In the chain, the charge that has passed $x=0$ is 0.2963 in units of $n_0s_0t$, equal to $8/27$ to the digits shown.

The kinetic energy at the tip is $\tfrac12m(2s_0)^2=2eU_0$. This is twice the initial difference $eU_0$ in electron potential energy between the filled and empty regions. The potential is not static, and along an electron's path

$$\frac{d}{dt}\left(\tfrac12mv^2+eU\right)=e\,U_t .$$

In the fan, $U_t=(2m/9e)(2s_0-x/t)\,x/t^2$, which is positive for $x>0$. Electrons ahead of $x=0$ gain energy because the swing $U$, and with it their potential energy, rises around them, at the expense of the fluid behind.

### 4. Pressure of the electron gas

Let the total force correspond to a wave speed $c(n)$, so that

$$n_t+vn_x+nv_x=0,\qquad v_t+vv_x+\frac{c^2}{n}n_x=0 .$$

Define $w(n)=\int_0^n c(n')\,dn'/n'$, assuming the integral converges. Then $w_t=(c/n)n_t$ and $w_x=(c/n)n_x$, and the equations become $w_t+vw_x+cv_x=0$ and $v_t+vv_x+cw_x=0$. Their sum and difference show that $v\pm w$ are the invariants. The argument of part 2 gives $v+w=w(n_0)$, and at the edge, where $w=0$,

$$v_{\rm edge}=\int_0^{n_0}\frac{c(n)}n\,dn .$$

For $c=s_0\sqrt{n/n_0}$ the integral is $2s_0$. The factor 2 thus belongs to the law $c\propto\sqrt n$.

**Frequent electron-electron collisions.** The gas then stays in local equilibrium and, without heat exchange, keeps its entropy per electron. In two dimensions with a parabolic band, the density of states is constant. At fixed ratio of chemical potential to temperature $T$, the density scales as $T$, the pressure $P$ as $T^2$, and the entropy per electron is fixed. Hence $P=P_0(n/n_0)^2$, where $P_0$ is the initial pressure. Numerical integration for the gas of part 6 gives a pressure ratio of 0.25000 when the density is halved at fixed entropy per electron.

The added acceleration is $-P_x/(mn)=-(2P_0/mn_0^2)\,n_x$, which has the same form as the gate term. Therefore

$$c^2=\left(s_0^2+\frac{2P_0}{mn_0}\right)\frac n{n_0}.$$

The initial wave speed rises, but the edge still moves at twice that speed.

**No electron-electron collisions.** A simple estimate lets only the motion along $x$ cool, which gives $P=P_0(n/n_0)^3$. This closes the fluid equations by assumption and does not replace a kinetic calculation. With $\nu=n/n_0$ and $b=3P_0/(n_0eU_0)$, it gives $c^2=s_0^2(\nu+b\nu^2)$. The pressure part now falls faster than the gate part as the fluid thins, so the ratio of edge speed to initial wave speed drops below 2.

### 5. A channel that is not quite empty

With residual density $n_1=\beta n_0$, the fluid runs into electrons at rest and a shock forms. Let $n_2=\nu_2n_0$ and $v_2$ be the density and velocity just behind it, and $w_s$ its speed. Between the fan and the shock lies a uniform layer, the case $s'=0$ found in part 2. Assume that the shock is thin and conserves electrons and momentum. In conservation form the momentum flux divided by $m$ is $nv^2+s_0^2n^2/(2n_0)$, so

$$w_s(n_2-n_1)=n_2v_2,\qquad w_sn_2v_2=n_2v_2^2+\frac{s_0^2}{2n_0}(n_2^2-n_1^2).$$

The first relation gives $w_s=n_2v_2/(n_2-n_1)$. Inserted into the second, it yields

$$\frac{n_1n_2}{n_2-n_1}v_2^2=\frac{s_0^2}{2n_0}(n_2-n_1)(n_2+n_1),$$

and therefore

$$v_2=s_0(\nu_2-\beta)\sqrt{\frac12\left(\frac1\beta+\frac1{\nu_2}\right)} .$$

The plus invariant still holds behind the shock, so $v_2=2s_0(1-\sqrt{\nu_2})$. Equating the two expressions fixes $\nu_2$.

For $\beta=0.001$ the solution is $\nu_2=0.0668$. Then $v_2=2s_0(1-0.258)=1.48s_0$ and $w_s=1.505s_0$. A finite-volume solution of the conservation laws gives $1.494s_0$, which is 0.7 % lower. Within this model, a residue of 0.1 % takes a quarter off the front speed.

As $\beta\to0$, $\nu_2$ becomes much larger than $\beta$ but still tends to zero. The condition reduces to $\nu_2/\sqrt{2\beta}\simeq2$, so $\nu_2\simeq\sqrt{8\beta}$ and, to leading order,

$$w_s\simeq2s_0\left[1-(8\beta)^{1/4}\right].$$

The empty-channel value is recovered, but only as the fourth root of the residue. The leading term needs a very small $\beta$: at $\beta=0.001$ it gives $1.40s_0$ against the full $1.505s_0$.

### 6. The GaAs layer

The density and wave speed are

$$n_0=\frac{12.9\,\varepsilon_0\,(0.015\ \mathrm V)}{e\,(30\ \mathrm{nm})}=3.56\times10^{10}\ \mathrm{cm^{-2}},$$

$$s_0=\sqrt{\frac{e\,(0.015\ \mathrm V)}{0.067\,m_e}}=1.98\times10^7\ \mathrm{cm/s}.$$

The ideal edge moves at $2s_0=3.97\times10^7$ cm/s, or 397 nm/ps. It crosses 1000 nm in $1000/397=2.52$ ps. At that time $s_0t=500$ nm. The current at $x=0$ is $(8/27)eWn_0s_0=33.6$ µA.

**Comparison with real devices.** The parameters are rough values for a shallow GaAs/AlGaAs electron layer. The mobility may be optimistic at this low density. In a single heterojunction at this density, simple estimates put the charge 14 to 25 nm from the interface and the second subband only 6 to 14 meV above the first, depending on the depletion charge. The distance $d$ must therefore be read as the distance to the centre of the charge, and a thin layer with one subband up to 30 meV requires a narrow quantum well. The swing was chosen small because the tip energy, $2eU_0=30$ meV, must stay below the optical-phonon energy of about 36 meV if cold electrons are not to emit such phonons. In this model that requires $U_0<18$ mV. The model needs more than this: the barrier must also vanish in much less than 2.5 ps, and the threshold must be uniform to well below 15 mV. Of the corrections estimated below, the one from the local charge law is the least certain and can be the largest. When the ideal edge is at 1000 nm, this law puts the foremost electron at 876 nm; with the law relaxed, that electron lies between about 540 and 820 nm in the cases given below, depending on the initial edge profile and the layer thickness.

The following estimates are separate and should not simply be added.

**Lattice drag.** The relaxation time is $\tau=m\mu/e=11.4$ ps, with $\mu$ the mobility, so $t/\tau=0.220$ at arrival. A tip that starts at $2s_0$ and merely slows down covers the fraction $(1-e^{-0.220})/0.220=0.90$ of the ideal distance. The cell chain with drag gives a reduction of 10.1 % at the same time, measured on the element with $a=10^{-6}s_0t$.

**Pressure.** At 4.2 K the Fermi energy is 1.27 meV and $kT=0.36$ meV. The pressure term is $2P_0/(n_0eU_0)=0.1056$. In local equilibrium, at fixed $n_0$, this kinetic pressure alone would raise the initial wave speed by the factor $\sqrt{1.1056}$, or 5.1 %, and the edge speed equally. The closure without electron-electron collisions has $b=\tfrac32(0.1056)=0.158$. It gives an edge speed of $2.052s_0$, which is 1.906 times its own initial wave speed $\sqrt{1+b}\,s_0$.

Both figures leave out exchange between the electrons, which is not small at this density. For an unscreened layer at zero temperature, the exchange energy per electron is $\varepsilon_x=-(4/3\pi)\,e^2k_F/(4\pi\varepsilon)=-2.24$ meV, with $k_F=\sqrt{2\pi n_0}$ and $\varepsilon$ the permittivity of GaAs. Since $\varepsilon_x\propto\sqrt n$, it adds $\tfrac34\varepsilon_x/(eU_0)=-0.11$ to the initial $c^2/s_0^2$ and roughly cancels the kinetic term in a layer of zero thickness. With the gate image, 4.2 K and the softening length $\ell=5$ nm introduced below, the exchange term is $-0.065$ and the net rise of the wave speed is 2 %; with $\ell=20$ nm it is $-0.02$ and the net rise is 4 %. The rise is thus below 5 %, by an amount that depends on the layer thickness. Exchange also does not follow the law $c\propto\sqrt n$, and its weight relative to the gate term grows as the fluid thins. With $\nu=n/n_0$ and the local-equilibrium pressure, this unscreened estimate gives $c^2/s_0^2=1.106\,\nu-0.112\sqrt\nu$, which is negative below $\nu\simeq0.01$. It therefore cannot describe the dilute tip, where screening by the gate and correlation between the electrons also matter. With exchange screened by the gate, $c^2$ stays positive and the ratio of edge speed to initial wave speed is about 1.9, correlation still omitted. The factor 2 is thus a result of the model without exchange and is not established for this layer.

**Band shape.** A simple two-band estimate relates momentum $p$ and kinetic energy $E$ by $p^2/2m=E(1+\alpha E)$, with $\alpha=(1-m/m_e)^2/E_g$ and the band gap $E_g=1.52$ eV. The speed $dE/dp$ is then $\sqrt{2E/m}\,\sqrt{1+\alpha E}/(1+2\alpha E)$. At $E=30$ meV, $\alpha E=0.017$, and the speed is 2.5 % below that of the parabolic band at the same energy.

**Discrete electrons.** Across the full width, one electron occupies the depth $a_1=1/(n_0W)=0.281$ nm. This is a classical count of charge: the Fermi wavelength is 133 nm, so no electron is really localized that closely. Taking $a_1$ as the starting depth of the foremost electron, the local law places it at

$$x=1000-3(0.281)^{1/3}(500)^{2/3}=876\ \mathrm{nm}$$

when the ideal edge reaches 1000 nm. Its speed is then $1.835s_0$. The mathematical edge contains no charge, so in the local model the first electron arrives later than 2.52 ps.

**Finite gate distance.** The law $en=CU$ requires the density to vary slowly over the gate distance, which fails at the initial step. For line charges with images in the gate, softened by a length $\ell=5$ nm for the layer thickness, the local swing is replaced by

$$U(x)=\frac eC\int g(x-x')\,n(x')\,dx',\quad g(x)=\frac1{4\pi d}\ln\frac{x^2+(2d+\ell)^2}{x^2+\ell^2}.$$

The kernel $g$ has unit area, so the local law returns for slowly varying $n$. For the initial step, $U_x(0)=-U_0\,g(0)$, and the edge electron starts with acceleration

$$s_0^2g(0)=\frac{s_0^2}{2\pi d}\ln\frac{2d+\ell}{\ell}=\frac{s_0^2}{73\ \mathrm{nm}}.$$

At this acceleration it needs $73\ \mathrm{nm}/s_0=0.37$ ps to reach $s_0$, whereas the local law gives an electron at the edge its final speed at once.

A direct simulation with this kernel, started from the uniform step, puts the foremost electron at 659 nm instead of 876 nm, with speed $1.70s_0$ instead of $1.835s_0$; another discretisation and treatment of the far end of the reservoir shift these by 3 nm and $0.01s_0$. The slow start contributes to this lag; its share was not separated. For starting depths of 20 to 200 nm, the root-mean-square shift from the local paths is about 40 nm (38 to 41 nm, depending on the numerical setting). It falls to 16 to 17 nm when $d$ and $\ell$ are both cut to one third at fixed travel $s_0t=500$ nm, consistent with an approach to the local law.

These figures depend on two choices. First, under this kernel a uniform step is not in equilibrium, since $U(0)=U_0/2$. A hard wall that holds the gas at rest piles charge up at the edge, and from that start the foremost electron reaches about 820 nm with speed near $2.0s_0$. An edge depleted linearly over 60 nm gives about 590 nm. Second, for the uniform step the position is about 675, 620 and 540 nm for $\ell=2.5$, 10 and 20 nm.

For this short channel, $2s_0$ is therefore the speed of the ideal continuum edge, not the mean speed of the first electron, which is $(659/500)\,s_0=1.3s_0$ in the non-local simulation from a uniform step and about $1.6s_0$ from the profile held by a hard wall. The two approach each other within the local model as $s_0t/a_1$ grows, but a longer channel also gives drag more time to act.

## Values computed for the example and the checks

```
SCALED TESTS (s0 = n0 = t = 1)
largest path error in fan: 0.0001
largest error of v+2s: 0.0001
x of element a=1e-2: 1.354
x of element a=1e-4: 1.861
x of element a=1e-6: 1.970
charge past x=0: 0.2963 (8/27 = 0.2963)
EXAMPLE INPUTS (rough typical values)
mass: 0.067 m_e; permittivity: 12.9
temperature: 4.2 K
gate distance: 30 nm; swing U0: 15 mV
mobility: 3.0e+05 cm2/Vs
empty length: 1000 nm; width: 10 um
softening length of layer: 5 nm
optical phonon: 36 meV; gap: 1.52 eV
IDEAL RESULTS
density n0: 3.564e+10 cm^-2
wave speed s0: 1.984e+07 cm/s
edge speed 2 s0: 3.969e+07 cm/s = 396.9 nm/ps
arrival time: 2.520 ps
distance s0 t at arrival: 500 nm
swing at x=0: 6.67 mV
current at x=0: 33.6 uA
tip energy: 30.0 meV
gate field: 0.0050 MV/cm
NEGLECTED EFFECTS
momentum relaxation time: 11.43 ps
arrival time / relaxation time: 0.220
edge position change by drag: -10.1 %
Fermi energy: 1.27 meV
thermal energy kT: 0.362 meV
isentropic P(n0/2)/P(n0): 0.25000
pressure share 2P0/(n0 e U0): 0.1056
rise of s0 by pressure: 5.1 %
no e-e collisions, edge speed: 2.052 s0
  over its own wave speed: 1.906
residual density: 0.1 % of n0
  shock speed, jump conditions: 1.505 s0
  shock speed, simulated: 1.494 s0
  density behind shock: 0.0668 n0
first electron starts at depth: 0.281 nm
  its position, local law: 876 nm
  its position, non-local gate: 659 nm
  its speed, local law: 1.835 s0
  its speed, non-local gate: 1.700 s0
rms path shift, depth 20-200 nm: 41.1 nm
  same with lengths cut to 1/3: 16.8 nm
speed change by band shape: -2.5 %
```
